# Why a Log-Log Roughness Slope Need Not Be the Growth Exponent: verification in Python

```python
"""
Result under test: if a measured surface variance is w^2 = C + G(d), with
constant C and G = C*(d/d0)^(2*beta), the local slope d ln(w)/d ln(d) is
beta*G/(C+G), hence beta/2 where G = C.
d: film thickness, proportional to time; d0: thickness where G = C;
C: intrinsic variance; G: growing variance; beta: growth exponent;
w: measured rms width; xi: lateral correlation length;
heal_length: length setting the smoothing of the substrate by diffusion.
The example uses round parameters chosen for illustration; they do not
represent a particular material or growth regime.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx

rng = np.random.default_rng(2718)
beta = 0.40
intrinsic_rms = 1.0
C = intrinsic_rms**2
d0 = 100.0
xi = 30.0
scan = 1000.0
heal_length = 5.0
tip_radius = 10.0


def growing(d):
    return C * (d / d0)**(2 * beta)


def width(d):
    return np.sqrt(C + growing(d))


def log_slope(function, d, step=1e-4):
    upper = function(d * np.exp(step))
    lower = function(d * np.exp(-step))
    return np.log(upper / lower) / (2 * step)


print(f"growth exponent beta: {beta:.2f}")
print(f"intrinsic rms width: {intrinsic_rms:.2f} nm")
print(f"crossing thickness d0: {d0:.0f} nm")

# Local slopes from numerical differentiation of the measured width.
for d in (25.0, 50.0, 100.0, 200.0, 400.0, 1600.0):
    slope = log_slope(width, d)
    assert abs(slope - beta * growing(d) / (C + growing(d))) < 1e-7
    print(f"d = {d:.0f} nm: growing rms {np.sqrt(growing(d)):.3f} nm, "
          f"measured rms {width(d):.3f} nm, slope {slope:.3f}")
crossing_slope = log_slope(width, d0)
assert abs(crossing_slope - beta / 2) < 1e-7


# Least-squares lines on log-log data.
def line_fit(thicknesses):
    x, y = np.log(thicknesses), np.log(width(thicknesses))
    coefficients = np.polyfit(x, y, 1)
    residual = y - np.polyval(coefficients, x)
    r_squared = 1 - np.sum(residual**2) / np.sum((y - y.mean())**2)
    return coefficients[0], r_squared, np.max(np.abs(np.expm1(residual)))


symmetric = line_fit(np.array([25.0, 50.0, 100.0, 200.0, 400.0]))
one_sided = line_fit(np.array([100.0, 200.0, 400.0, 800.0, 1600.0]))
wide = line_fit(d0 * 10.0**np.linspace(-3, 3, 13))
assert abs(symmetric[0] - beta / 2) < 1e-10
assert abs(wide[0] - beta / 2) < 1e-10
assert beta / 2 < one_sided[0] < beta
for label, fit in (("25-400 nm", symmetric), ("100-1600 nm", one_sided)):
    print(f"line fit {label}: slope {fit[0]:.3f}, R squared {fit[1]:.4f}, "
          f"largest width misfit {100 * fit[2]:.1f} %")

# Thickness at which the slope has reached 95 percent of beta.
fraction = 0.95
d95 = brentq(lambda d: log_slope(width, d) - fraction * beta, d0, 1e6)
d95_formula = d0 * (fraction / (1 - fraction))**(1 / (2 * beta))
assert abs(d95 / d95_formula - 1) < 1e-5
print(f"thickness for slope = 95 % of beta: {d95:.0f} nm")

# Recovery by subtraction, with correct and wrong intrinsic variances.
for error in (-0.10, 0.0, 0.10):
    def corrected(d, e=error):
        return np.sqrt(width(d)**2 - C * (1 + e))
    recovered = log_slope(corrected, d0)
    assert abs(recovered - beta / (1 - error)) < 1e-6
    print(f"variance subtraction, error in C {100 * error:+.0f} %: "
          f"slope at d0 {recovered:.3f}")
wrong = log_slope(lambda d: width(d) - intrinsic_rms, d0)
assert abs(wrong - beta / (2 - np.sqrt(2))) < 1e-6
print(f"wrong subtraction of widths: slope at d0 {wrong:.3f}")

# Random deposition: Poisson arrivals on independent columns.
columns = 1_000_000
substrate = rng.normal(0, 10, columns)
early = rng.poisson(80, columns)
late = early + rng.poisson(45, columns)
log_ratio = np.log(125 / 80)
flat_slope = np.log(late.std() / early.std()) / log_ratio
rough_early = (substrate + early).std()
rough_late = (substrate + late).std()
rough_slope = np.log(rough_late / rough_early) / log_ratio
assert abs(rough_early**2 / (10**2 + 80) - 1) < 0.01
assert abs(flat_slope - 0.5) < 0.008
assert abs(rough_slope - 0.25) < 0.006
print("random deposition, 80 to 125 mean layers, substrate rms 10 layers:")
print(f"  simulated slope, flat substrate: {flat_slope:.3f}")
print(f"  simulated slope, rough substrate: {rough_slope:.3f}")

# Correlated intrinsic and growing relief, sampled directly.
z1, z2 = rng.normal(size=(2, 500_000))
for correlation in (-0.5, 0.5):
    pattern = correlation * z1 + np.sqrt(1 - correlation**2) * z2

    def sampled_width(d):
        return np.std(intrinsic_rms * z1 + np.sqrt(growing(d)) * pattern)

    slopes = []
    for d in (d0, 400.0):
        G = growing(d)
        cross = correlation * np.sqrt(C * G)
        predicted = beta * (G + cross) / (C + G + 2 * cross)
        assert abs(log_slope(sampled_width, d, 0.01) - predicted) < 0.004
        slopes.append(predicted)
    assert abs(slopes[0] - beta / 2) < 1e-12
    print(f"correlation {correlation:+.1f}: slope at 100 nm {slopes[0]:.3f}, "
          f"at 400 nm {slopes[1]:.3f}")


# Substrate healing: integrate the damped Gaussian roughness spectrum.
def healed_fraction(d):
    def spectrum(q):
        return q * np.exp(-(q * xi)**2 / 4
                          - 2 * (q * heal_length)**4 * d / d0)
    upper = 16 / xi
    norm = quad(lambda q: q * np.exp(-(q * xi)**2 / 4), 0, upper,
                epsabs=1e-14, epsrel=1e-11)[0]
    return quad(spectrum, 0, upper, epsabs=1e-14, epsrel=1e-11)[0] / norm


def healed_closed(d):
    a = 32 * (heal_length / xi)**4 * d / d0
    return 0.5 * np.sqrt(np.pi / a) * erfcx(1 / (2 * np.sqrt(a)))


remaining = healed_fraction(d0)
assert abs(remaining - healed_closed(d0)) < 1e-8
healed_slope = log_slope(
    lambda d: np.sqrt(C * healed_fraction(d) + growing(d)), d0, 0.01)
g = log_slope(healed_closed, d0)
C_healed = C * healed_closed(d0)
healed_formula = ((2 * beta * growing(d0) + g * C_healed)
                  / (2 * (C_healed + growing(d0))))
assert abs(healed_slope - healed_formula) < 1e-5
print(f"correlation length xi: {xi:.0f} nm; scan side: {scan:.0f} nm")
print(f"healing length: {heal_length:.0f} nm")
print(f"intrinsic variance left at d0 after healing: {100*remaining:.1f} %")
print(f"log slope g of healed intrinsic variance at d0: {g:.4f}")
print(f"slope of measured width at d0 with healing: {healed_slope:.3f}")


# Finite scan: integrals over pairs of points in a square window.
def pair_average(length):
    value = quad(lambda x: (1 - x / scan) * np.exp(-(x / length)**2),
                 0, scan, points=[length, 4 * length])[0]
    return (2 * value / scan)**2


mean_loss = pair_average(xi)
variance_scatter = np.sqrt(2 * pair_average(xi / np.sqrt(2)))

# Random Gaussian surfaces, cut into windows, test both integrals.
pixels, pixel, window = 256, 8.0, 125
index = np.arange(pixels)
distance = pixel * np.minimum(index, pixels - index)
correlation_map = np.exp(-(distance[:, None]**2 + distance**2) / xi**2)
power = np.clip(np.fft.fft2(correlation_map).real, 0, None)
amplitude = np.sqrt(power / pixels**2)
window_means, window_variances = [], []
for _ in range(300):
    noise = rng.normal(size=(2, pixels, pixels))
    field = np.fft.fft2(amplitude * (noise[0] + 1j * noise[1]))
    for surface in (field.real, field.imag):
        for row in (0, 128):
            for column in (0, 128):
                cut = surface[row:row + window, column:column + window]
                window_means.append(cut.mean())
                window_variances.append(cut.var())
simulated_loss = np.mean(np.square(window_means))
simulated_scatter = np.std(window_variances) / np.mean(window_variances)
# Tolerances cover the sampling error of 2400 windows.
assert abs(simulated_loss / mean_loss - 1) < 0.15
assert abs(simulated_scatter / variance_scatter - 1) < 0.08
slope_scatter = np.sqrt(2) * variance_scatter / 2 / np.log(200 / 50)
print(f"variance lost with scan mean: {100 * mean_loss:.2f} % "
      f"(simulated {100 * simulated_loss:.2f} %)")
print(f"scatter of variance, one scan: {100 * variance_scatter:.1f} % "
      f"(simulated {100 * simulated_scatter:.1f} %)")
print(f"slope scatter, one scan each at 50 and 200 nm: {slope_scatter:.3f}")

# Tip blunting: rms curvature along one axis from the roughness spectrum.
top = quad(lambda q: q**5 * np.exp(-(q * xi)**2 / 4), 0, 16 / xi,
           epsabs=1e-16, epsrel=1e-10)[0]
bottom = quad(lambda q: q * np.exp(-(q * xi)**2 / 4), 0, 16 / xi,
              epsabs=1e-16, epsrel=1e-10)[0]
curvature = width(d0) * np.sqrt(3 / 8 * top / bottom)
assert abs(curvature / (np.sqrt(12) * width(d0) / xi**2) - 1) < 1e-6
print(f"rms curvature at d0: {curvature:.5f} 1/nm")
print(f"tip radius: {tip_radius:.0f} nm; "
      f"radius times curvature: {tip_radius * curvature:.3f}")

print("done: every assertion held")
```

Printed output:

```
growth exponent beta: 0.40
intrinsic rms width: 1.00 nm
crossing thickness d0: 100 nm
d = 25 nm: growing rms 0.574 nm, measured rms 1.153 nm, slope 0.099
d = 50 nm: growing rms 0.758 nm, measured rms 1.255 nm, slope 0.146
d = 100 nm: growing rms 1.000 nm, measured rms 1.414 nm, slope 0.200
d = 200 nm: growing rms 1.320 nm, measured rms 1.656 nm, slope 0.254
d = 400 nm: growing rms 1.741 nm, measured rms 2.008 nm, slope 0.301
d = 1600 nm: growing rms 3.031 nm, measured rms 3.192 nm, slope 0.361
line fit 25-400 nm: slope 0.200, R squared 0.9764, largest width misfit 3.7 %
line fit 100-1600 nm: slope 0.295, R squared 0.9933, largest width misfit 3.0 %
thickness for slope = 95 % of beta: 3967 nm
variance subtraction, error in C -10 %: slope at d0 0.364
variance subtraction, error in C +0 %: slope at d0 0.400
variance subtraction, error in C +10 %: slope at d0 0.444
wrong subtraction of widths: slope at d0 0.683
random deposition, 80 to 125 mean layers, substrate rms 10 layers:
  simulated slope, flat substrate: 0.502
  simulated slope, rough substrate: 0.251
correlation -0.5: slope at 100 nm 0.200, at 400 nm 0.377
correlation +0.5: slope at 100 nm 0.200, at 400 nm 0.270
correlation length xi: 30 nm; scan side: 1000 nm
healing length: 5 nm
intrinsic variance left at d0 after healing: 95.7 %
log slope g of healed intrinsic variance at d0: -0.0403
slope of measured width at d0 with healing: 0.195
variance lost with scan mean: 0.27 % (simulated 0.27 %)
scatter of variance, one scan: 5.3 % (simulated 5.2 %)
slope scatter, one scan each at 50 and 200 nm: 0.027
rms curvature at d0: 0.00544 1/nm
tip radius: 10 nm; radius times curvature: 0.054
done: every assertion held
```
